**Inverting a thermal desorption trace and sizing the prefactor error**

The program integrates the second-order Polanyi-Wigner law, rate = ν θ² exp[−E(θ)/(kT)], where θ is the number of H atoms per surface Ni atom, ν the prefactor, E the activation energy and T the temperature. It recovers E(θ) from binned counts, with ν and the initial coverage known, and asserts agreement with the input law to 0.05 meV; the output shows a largest error of 0.0014 meV. It asserts that a prefactor wrong by a factor f shifts the energy by kT(θ) ln f, using energies found separately from the integrated rate law on 1 K segments. For f = 10 the error runs from 58 meV at coverage 0.8 to 71 meV at coverage 0.1. Further assertions show that the wrong prefactor with its matching energy replays the original trace, while a constant energy offset does not, and that two heating rates recover the prefactor from clean data. The formulas for noise, a lost tail, coverage scale, pump delay and readsorption are compared with direct calculations within stated tolerances. The sizes printed for a temperature-dependent prefactor, the rarity of neighbouring pairs and dissolved hydrogen are estimates without assertions.

## Check in Python

```python
"""
Result under test: inversion of a thermal desorption trace with the second-order
Polanyi-Wigner law
    rate = -d(theta)/dt = nu * theta^2 * exp(-E(theta) / (kB*T)),
and the energy error kB*T(theta)*ln(f) caused by using f*nu instead of nu.
theta: H atoms per surface Ni atom; nu: prefactor (1/s); E: activation energy (eV);
T: temperature (K), rising linearly in time; T(theta): temperature at which the
trace passes coverage theta. Material and chamber inputs are rough, round values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

kB = const.k / const.e                 # eV/K
LN10 = np.log(10.0)
nu = 1.0e13                            # 1/s
theta_initial = 0.9
slow, fast = 1.0, 10.0                 # heating rates, K/s
edges = np.linspace(200.0, 600.0, 1601)
bin_width = edges[1] - edges[0]
T_mid = 0.5 * (edges[1:] + edges[:-1])


def true_energy(theta):
    return 0.95 - 0.04 * theta - 0.08 * theta**2


def simulate(energy, prefactor, heating, theta_start, temps, rtol=1e-10):
    """Coverage at the listed temperatures from the rate law."""
    def slope(T, y):
        return -prefactor / heating * y**2 * np.exp(-energy(y) / (kB * T))
    sol = solve_ivp(slope, (temps[0], temps[-1]), [theta_start], t_eval=temps,
                    method="DOP853", rtol=rtol, atol=1e-13, max_step=2.0)
    assert sol.success
    return sol.y[0]


def read_trace(counts, heating, theta_start):
    """Coverage and rate at bin centres from counts and starting coverage."""
    lost = theta_start * counts / counts.sum(axis=-1, keepdims=True)
    remaining = np.cumsum(lost[..., ::-1], axis=-1)[..., ::-1]
    return remaining - lost / 2, lost * heating / bin_width


def invert(theta, rate, T, prefactor):
    return kB * T * np.log(prefactor * theta**2 / rate)


def at_coverage(target, theta, values):
    return np.interp(target, theta[::-1], values[::-1])


def prefactor_from_pair(target, Ta, ra, Tb, rb):
    """Prefactor from two (temperature, rate) points at equal coverage."""
    return np.exp((Ta * np.log(ra) - Tb * np.log(rb)) / (Ta - Tb)) / target**2


# Synthetic traces: counts are coverage lost per bin times a detector constant.
detector_constant = 5.0e5
cov_slow = simulate(true_energy, nu, slow, theta_initial, edges)
cov_fast = simulate(true_energy, nu, fast, theta_initial, edges)
counts_slow = -detector_constant * np.diff(cov_slow)
counts_fast = -detector_constant * np.diff(cov_fast)
th1, r1 = read_trace(counts_slow, slow, theta_initial)
th2, r2 = read_trace(counts_fast, fast, theta_initial)

print(f"prefactor {nu:.1e} 1/s, initial coverage {theta_initial}")
print(f"energy law at coverage 0 and 0.9: {true_energy(0):.3f}, "
      f"{true_energy(0.9):.4f} eV")
print(f"heating rates {slow:.0f} and {fast:.0f} K/s, bin {bin_width} K")
print(f"peak temperature, slow trace: {T_mid[np.argmax(r1)]:.1f} K")
print(f"peak temperature, fast trace: {T_mid[np.argmax(r2)]:.1f} K")
print(f"peak rate, slow trace: {r1.max():.5f} 1/s")

# Recovery of the energy law from the counts.
window = (th1 > 0.05) & (th1 < 0.85)
E_found = invert(th1[window], r1[window], T_mid[window], nu)
recovery_error = np.max(np.abs(E_found - true_energy(th1[window])))
assert recovery_error < 5e-5
print(f"largest recovery error, coverage 0.05-0.85: {recovery_error*1e3:.5f} meV")


# Energy from the integrated rate law on a 1 K segment, for any prefactor.
def segment_energy(i, prefactor):
    Ta, Tb = edges[i], edges[i + 4]
    inverse_change = 1 / cov_slow[i + 4] - 1 / cov_slow[i]

    def mismatch(E):
        area = quad(lambda T: prefactor / slow * np.exp(-E / (kB * T)), Ta, Tb)[0]
        return np.log(area / inverse_change)
    return brentq(mismatch, 0.5, 1.5, xtol=1e-12)


print(f"error per kelvin for a tenfold prefactor: {kB*LN10*1e3:.4f} meV/K")
for target in (0.8, 0.6, 0.4, 0.2, 0.1):
    T = at_coverage(target, th1, T_mid)
    r = at_coverage(target, th1, r1)
    E = invert(target, r, T, nu)
    E10 = invert(target, r, T, 10 * nu)
    i = int(np.argmin(np.abs(cov_slow - target))) - 2
    T_seg = edges[i + 2]
    E_seg = segment_energy(i, nu)
    for factor in (10.0, 0.1):
        shift = segment_energy(i, factor * nu) - E_seg
        assert abs(shift - kB * T_seg * np.log(factor)) < 1e-4
    E10_here = invert(np.interp(T_seg, T_mid, th1), np.interp(T_seg, T_mid, r1),
                      T_seg, 10 * nu)
    assert abs(segment_energy(i, 10 * nu) - E10_here) < 2e-4
    print(f"coverage {target}: T {T:.2f} K, rate {r:.3e} 1/s, E {E:.4f} eV")
    print(f"   E with 10 nu {E10:.4f} eV, error {(E10-E)*1e3:.2f} meV = "
          f"{100*(E10-E)/E:.2f} %")
T_half = at_coverage(0.45, th1, T_mid)
print(f"half coverage 0.45: T {T_half:.2f} K, error {kB*T_half*LN10*1e3:.2f} meV"
      f" = {kB*T_half*LN10*const.e*const.N_A/1e3:.2f} kJ/mol")

# The wrong pair replays the trace; a constant energy offset does not.
usable = (th1 > 0.001) & (th1 < 0.8995)
wrong_energy = CubicSpline(th1[usable][::-1], invert(
    th1[usable], r1[usable], T_mid[usable], 10 * nu)[::-1])
T_begin = at_coverage(0.899, th1, T_mid)
later = (T_mid > T_begin) & (T_mid < 420.0)
temps = np.concatenate(([T_begin], T_mid[later]))
replay = simulate(wrong_energy, 10 * nu, slow, 0.899, temps, 1e-8)[1:]
offset = simulate(lambda y: true_energy(y) + kB * T_half * LN10,
                  10 * nu, slow, 0.899, temps)[1:]
replay_gap = np.max(np.abs(replay - th1[later]))
offset_gap = np.max(np.abs(offset - th1[later]))
assert replay_gap < 5e-4 and offset_gap > 5 * replay_gap
print(f"replay with wrong pair, largest coverage gap: {replay_gap:.1e}")
print(f"replay with constant offset, largest gap: {offset_gap:.4f}")

# Prediction of the wrong pair for the other heating rate.
temps = edges[edges <= 430.0]
right = simulate(true_energy, nu, fast, 0.899, temps)
wrong = simulate(wrong_energy, 10 * nu, fast, 0.899, temps, 1e-8)
T_right = at_coverage(0.45, right, temps)
T_wrong = at_coverage(0.45, wrong, temps)
E_half = true_energy(0.45)
shift_formula = -kB * LN10 * (T_right - T_half) / (E_half / T_right + kB * LN10)
# The formula neglects the slow drift of the shift along the trace.
assert abs((T_wrong - T_right) / shift_formula - 1) < 0.15
print(f"fast heating, T at coverage 0.45: true {T_right:.2f} K, "
      f"wrong pair {T_wrong:.2f} K")
print(f"   shift {T_wrong-T_right:.3f} K, estimate {shift_formula:.3f} K")

# Wall held at constant temperature: time to fall from coverage 0.5 to 0.2.
T_wall = 300.0


def hold_time(energy, prefactor):
    return quad(lambda y: np.exp(energy(y) / (kB * T_wall)) / (prefactor * y**2),
                0.2, 0.5, limit=200)[0]


time_true = hold_time(true_energy, nu)
time_wrong = hold_time(wrong_energy, 10 * nu)
low, high = [10 ** (at_coverage(c, th1, T_mid) / T_wall - 1) for c in (0.5, 0.2)]
assert low < time_wrong / time_true < high
print(f"wall at {T_wall:.0f} K, coverage 0.5 to 0.2: true {time_true:.0f} s, "
      f"wrong pair {time_wrong:.0f} s")
print(f"   ratio {time_wrong/time_true:.3f}, local factors {low:.3f} to {high:.3f}")

# Prefactor from two heating rates at equal coverage.
target = 0.4
Ta, ra = at_coverage(target, th2, T_mid), at_coverage(target, th2, r2)
Tb, rb = at_coverage(target, th1, T_mid), at_coverage(target, th1, r1)
nu_found = prefactor_from_pair(target, Ta, ra, Tb, rb)
assert abs(nu_found / nu - 1) < 0.02
E_target = true_energy(target)
nu_shifted = prefactor_from_pair(target, Ta + 1.0, ra, Tb, rb)
formula = -E_target / (kB * Ta * (Ta - Tb + 1.0))
assert abs(np.log(nu_shifted / nu_found) - formula) < 0.02
print(f"coverage 0.4: T fast {Ta:.2f} K, T slow {Tb:.2f} K")
print(f"   prefactor from both traces: {nu_found:.4e} 1/s")
print(f"   same with fast trace read 1 K too hot: {nu_shifted:.3e} 1/s")

# Noise: Monte Carlo against linear propagation.
rng = np.random.default_rng(7)
noise_fraction = 0.005
sigma_counts = noise_fraction * counts_slow.max()
noisy = counts_slow + sigma_counts * rng.standard_normal((600, counts_slow.size))
th_n, r_n = read_trace(noisy, slow, theta_initial)
sigma_lost = sigma_counts * theta_initial / counts_slow.sum()
print(f"noise per bin: {100*noise_fraction:.1f} % of peak signal")
for target in (0.7, 0.4, 0.1):
    i = int(np.argmin(np.abs(th1 - target)))
    spread = np.std(invert(th_n[:, i], r_n[:, i], T_mid[i], nu))
    after, before = th1.size - i, i
    lost_here = r1[i] * bin_width / slow
    variance = (after * (2 / th1[i] - 1 / theta_initial) ** 2
                + before / theta_initial**2 + 1 / lost_here**2)
    predicted = kB * T_mid[i] * sigma_lost * np.sqrt(variance)
    assert abs(spread / predicted - 1) < 0.15   # sampling error about 3 %
    print(f"   coverage {target}: energy noise {spread*1e3:.3f} meV, "
          f"formula {predicted*1e3:.3f} meV")

# Lost tail and wrong coverage scale, both judged at fixed temperature.
i = int(np.argmin(np.abs(th1 - 0.1)))
E_ref = invert(th1[i], r1[i], T_mid[i], nu)
cut = int(np.argmin(np.abs(edges - 420.0)))
th_c, r_c = read_trace(counts_slow[:cut], slow, theta_initial)
tail = cov_slow[cut]
tail_error = invert(th_c[i], r_c[i], T_mid[i], nu) - E_ref
tail_formula = kB * T_mid[i] * (-2 * tail / th1[i] + tail / theta_initial)
assert abs(tail_error / tail_formula - 1) < 0.05
th_s, r_s = read_trace(counts_slow, slow, 1.1 * theta_initial)
scale_error = invert(th_s[i], r_s[i], T_mid[i], nu) - E_ref
assert abs(scale_error - kB * T_mid[i] * np.log(1.1)) < 1e-8
print(f"trace cut at {edges[cut]:.0f} K: lost tail {tail:.2e}, "
      f"error at coverage 0.1 {tail_error*1e3:.3f} meV")
print(f"coverage scale 10 % high: error at coverage 0.1 {scale_error*1e3:.2f} meV")

# Chamber: pump lag and readsorption, sticking probability at its upper bound.
area, volume, pump_speed, sticking, T_gas = 1.0e-4, 0.03, 0.5, 1.0, 300.0
mass_H2 = 2.016 * const.atomic_mass
mean_speed = np.sqrt(8 * const.k * T_gas / (np.pi * mass_H2))
tau = volume / pump_speed
rho = sticking * area * mean_speed / (4 * pump_speed)


def chamber_trace(heating):
    def slope(T, y):
        theta, pumped = y
        desorbed = nu * theta**2 * np.exp(-true_energy(theta) / (kB * T))
        net = desorbed - rho * pumped
        return [-net / heating, (net - pumped) / (tau * heating)]
    sol = solve_ivp(slope, (edges[0], edges[-1]), [theta_initial, 0.0],
                    t_eval=edges, method="LSODA", rtol=1e-9, atol=1e-13,
                    max_step=2.0)
    assert sol.success
    not_yet_counted = sol.y[0] + tau * sol.y[1]
    return read_trace(-np.diff(not_yet_counted), heating, theta_initial)


target = 0.4
points = []
print(f"chamber: area {area*1e4:.0f} cm2, volume {volume} m3, pump {pump_speed} m3/s")
print(f"   pump time {tau:.3f} s, readsorption ratio {rho:.4f} (sticking 1)")
for heating in (fast, slow):
    th_g, r_g = chamber_trace(heating)
    T, r = at_coverage(target, th_g, T_mid), at_coverage(target, th_g, r_g)
    points += [T, r]
    error = invert(target, r, T, nu) - E_target
    estimate = E_target * heating * tau / T + kB * T * np.log(1 + rho)
    assert abs(error - estimate) < 1.5e-4      # estimate is first order in the lag
    print(f"   {heating:.0f} K/s: energy error {error*1e3:.3f} meV, "
          f"estimate {estimate*1e3:.3f} meV")
nu_chamber = prefactor_from_pair(target, *points)
lag = (fast - slow) * tau
log_bias = -np.log(1 + rho) - E_target * lag / (kB * points[0]
                                                * (points[0] - points[2]))
assert abs(np.log(nu_chamber / nu) - log_bias) < 0.1   # first order in the lag
print(f"   prefactor from both chamber traces: {nu_chamber:.3e} 1/s, "
      f"estimate {nu*np.exp(log_bias):.3e} 1/s")

# Rough sizes of neglected material effects.
lattice = 0.352e-9
site_density = 4 / (np.sqrt(3) * lattice**2)
flux = site_density * r1.max() / 2
pressure = flux * area / pump_speed * const.k * T_gas / const.torr
print(f"Ni(111) site density {site_density:.3e} 1/m2, peak H2 pressure rise "
      f"{pressure:.2e} Torr")
T_edge = np.array([at_coverage(c, th1, T_mid) for c in (0.8, 0.1)])
drift = kB * T_edge * np.log(T_edge / T_half) * 1e3
print(f"prefactor proportional to T, energy correction: {drift[0]:.2f} meV at coverage 0.8, "
      f"{drift[1]:.2f} meV at 0.1")

repulsion = (true_energy(0.0) - true_energy(1.0)) / 12   # six neighbours per atom
cov = th1[window]
q = np.exp(-repulsion / (kB * T_mid[window]))
mixed = (1 - np.sqrt(1 - 4 * (1 - q) * cov * (1 - cov))) / (2 * (1 - q))
pair_error = np.max(kB * T_mid[window] * np.log(cov**2 / (cov - mixed)))
print(f"pair repulsion {repulsion*1e3:.1f} meV, largest effect of pair rarity alone "
      f"{pair_error*1e3:.2f} meV")

heat_of_solution, thickness = 0.16, 1.0e-3               # eV per atom, m (rough)
layers = thickness / (lattice / np.sqrt(3))
dissolved = layers * cov / (1 - cov) * np.exp(
    -(true_energy(cov) / 2 + heat_of_solution) / (kB * T_mid[window]))
bulk_error = np.max(2 * kB * T_mid[window] * np.log(1 + dissolved / cov))
print(f"dissolved H in equilibrium with surface, {thickness*1e3:.0f} mm Ni, {heat_of_solution} eV: up to "
      f"{dissolved.max():.1e} per site, about {bulk_error*1e3:.1f} meV")
print(f"temperature reading 1 K off: {E_half/T_half*1e3:.2f} meV at coverage 0.45")

print("finished without a failed check")
```

It prints:

```
prefactor 1.0e+13 1/s, initial coverage 0.9
energy law at coverage 0 and 0.9: 0.950, 0.8492 eV
heating rates 1 and 10 K/s, bin 0.25 K
peak temperature, slow trace: 321.1 K
peak temperature, fast trace: 343.6 K
peak rate, slow trace: 0.01228 1/s
largest recovery error, coverage 0.05-0.85: 0.00143 meV
error per kelvin for a tenfold prefactor: 0.1984 meV/K
coverage 0.8: T 293.09 K, rate 7.966e-03 1/s, E 0.8668 eV
   E with 10 nu 0.9250 eV, error 58.16 meV = 6.71 %
coverage 0.6: T 312.29 K, rate 1.195e-02 1/s, E 0.8972 eV
   E with 10 nu 0.9592 eV, error 61.97 meV = 6.91 %
coverage 0.4: T 328.71 K, rate 1.203e-02 1/s, E 0.9212 eV
   E with 10 nu 0.9864 eV, error 65.22 meV = 7.08 %
coverage 0.2: T 347.03 K, rate 9.291e-03 1/s, E 0.9388 eV
   E with 10 nu 1.0077 eV, error 68.86 meV = 7.33 %
coverage 0.1: T 360.12 K, rate 5.916e-03 1/s, E 0.9452 eV
   E with 10 nu 1.0167 eV, error 71.45 meV = 7.56 %
half coverage 0.45: T 324.59 K, error 64.41 meV = 6.21 kJ/mol
replay with wrong pair, largest coverage gap: 1.2e-06
replay with constant offset, largest gap: 0.0210
fast heating, T at coverage 0.45: true 347.98 K, wrong pair 346.43 K
   shift -1.550 K, estimate -1.640 K
wall at 300 K, coverage 0.5 to 0.2: true 1301 s, wrong pair 1757 s
   ratio 1.351, local factors 1.171 to 1.435
coverage 0.4: T fast 352.55 K, T slow 328.71 K
   prefactor from both traces: 1.0003e+13 1/s
   same with fast trace read 1 K too hot: 2.951e+12 1/s
noise per bin: 0.5 % of peak signal
   coverage 0.7: energy noise 0.155 meV, formula 0.151 meV
   coverage 0.4: energy noise 0.158 meV, formula 0.155 meV
   coverage 0.1: energy noise 0.422 meV, formula 0.426 meV
trace cut at 420 K: lost tail 1.66e-03, error at coverage 0.1 -0.980 meV
coverage scale 10 % high: error at coverage 0.1 2.96 meV
chamber: area 1 cm2, volume 0.03 m3, pump 0.5 m3/s
   pump time 0.060 s, readsorption ratio 0.0888 (sticking 1)
   10 K/s: energy error 4.171 meV, estimate 4.156 meV
   1 K/s: energy error 2.584 meV, estimate 2.583 meV
   prefactor from both chamber traces: 4.715e+12 1/s, estimate 4.721e+12 1/s
Ni(111) site density 1.864e+19 1/m2, peak H2 pressure rise 7.11e-10 Torr
prefactor proportional to T, energy correction: -2.58 meV at coverage 0.8, 3.22 meV at 0.1
pair repulsion 10.0 meV, largest effect of pair rarity alone 9.14 meV
dissolved H in equilibrium with surface, 1 mm Ni, 0.16 eV: up to 1.2e-03 per site, about 0.8 meV
temperature reading 1 K off: 2.82 meV at coverage 0.45
finished without a failed check
```
